# Zero-point correction to the formation energy of magnesium oxide: test program

```python
"""
Zero-point correction to the formation energy of MgO.

Reaction: Mg(solid) + 1/2 O2(gas) -> MgO(solid), per formula unit.
Result under test:
    dZ = (9/4) k Theta_MgO - (9/8) k Theta_Mg - (1/4) h nu
is positive and roughly 0.1 eV, so that it weakens binding.
k: Boltzmann constant; Theta: Debye temperature, defined with the density
of all atoms; h nu: vibrational quantum of O2. Energies are in meV.
Material inputs are rough typical values. Separate models size the errors
from the true shape of the spectrum, anharmonicity and temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, dft, lib

lib.num_threads(1)
MEV = const.e * 1e-3
K_B = const.k / MEV                                # meV/K
WAVENUMBER = const.h * const.c * 100 / MEV         # meV per cm^-1

# Rough typical inputs
theta_mg, theta_mgo = 400.0, 940.0                 # K
stretch = 1580.0                                   # cm^-1
optical_transverse, optical_longitudinal = 50.0, 90.0   # meV
well_depth = 5200.0                                # meV
formation_size = 6000.0                            # meV
pressure_torr = 760.0
quantum = stretch * WAVENUMBER


def debye_zero_point(theta, atoms):
    return 9 / 8 * atoms * K_B * theta


zp_mgo = debye_zero_point(theta_mgo, 2)
zp_mg = debye_zero_point(theta_mg, 1)
zp_half_o2 = quantum / 4
correction = zp_mgo - zp_mg - zp_half_o2

# Explicit sum over plane waves in a periodic box, against the formula
axis = np.arange(-40, 41)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
lengths = np.sqrt(nx**2 + ny**2 + nz**2).ravel()
lengths = np.sort(lengths[lengths <= 40])
debye_radius = (3 * len(lengths) / (4 * np.pi)) ** (1 / 3)
mean_fraction = np.mean(lengths) / debye_radius
summed = (0.5 * 6 * K_B * theta_mgo * mean_fraction
          - 0.5 * 3 * K_B * theta_mg * mean_fraction
          - 0.5 * 0.5 * quantum)
# The finite box has a rough spherical surface, hence 0.5 meV
assert abs(summed - correction) < 0.5
# Half as many units: the cutoff falls by the cube root of two
half_cutoff = lengths[len(lengths) // 2] / lengths[-1]
assert abs(half_cutoff - 2 ** (-1 / 3)) < 0.005
assert 50 < correction < 150

# All-atom Debye temperature wrongly used with only three modes
wrong_correction = debye_zero_point(theta_mgo, 1) - zp_mg - zp_half_o2

# PBE stretching curve of triplet O2
distances = np.array([1.14, 1.18, 1.22, 1.26, 1.30])    # angstrom
energies = []
for distance in distances:
    molecule = gto.M(atom=f"O 0 0 0; O 0 0 {distance}", basis="def2-svp",
                     spin=2, verbose=0)
    solver = dft.UKS(molecule)
    solver.xc = "pbe"
    solver.conv_tol = 1e-10
    energies.append(solver.kernel())
    assert solver.converged
curve = np.poly1d(np.polyfit(distances - 1.22, energies, 4))
roots = curve.deriv().roots
roots = roots[np.abs(roots.imag) < 1e-9].real
shift = roots[np.argmin(np.abs(roots))]
bond = 1.22 + shift
assert distances[0] < bond < distances[-1]
hartree = const.physical_constants["Hartree energy"][0]
oxygen_mass = 15.995 * const.atomic_mass
stiffness = curve.deriv(2)(shift) * hartree / 1e-20     # N/m
pbe_stretch = (np.sqrt(stiffness / (oxygen_mass / 2))
               / (2 * np.pi * const.c * 100))
# Functional and basis errors of several per cent are expected
assert abs(pbe_stretch / stretch - 1) < 0.10

# Morse oscillator in units of its harmonic quantum
depth = well_depth / quantum
x = np.linspace(-5, 8, 1001)
step = x[1] - x[0]
potential = depth * (1 - np.exp(-x / np.sqrt(2 * depth))) ** 2
ground = eigh_tridiagonal(1 / step**2 + potential,
                          np.full(len(x) - 1, -0.5 / step**2),
                          select="i", select_range=(0, 0),
                          eigvals_only=True)[0]
morse_shift = -quantum**2 / (16 * well_depth)
# Grid spacing limits the eigenvalue to about 1e-5 quanta
assert abs((ground - 0.5) * quantum - morse_shift) < 3e-5 * quantum
anharmonic_change = -morse_shift / 2

# Close-packed (fcc) crystal: unit mass, spring and neighbour distance
bonds = []
for i, j in ((0, 1), (0, 2), (1, 2)):
    for si in (-1, 1):
        for sj in (-1, 1):
            vector = np.zeros(3)
            vector[i], vector[j] = si, sj
            bonds.append(vector / np.sqrt(2))
bonds = np.array(bonds)
projectors = np.einsum("bi,bj->bij", bonds, bonds)


def lattice_frequencies(wavevectors):
    weights = 2 * np.sin(wavevectors @ bonds.T / 2) ** 2
    matrices = np.tensordot(weights, projectors, axes=(1, 0))
    return np.sqrt(np.maximum(np.linalg.eigvalsh(matrices), 0))


def zone_frequencies(count):
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / np.sqrt(2)
    reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
    fractions = (np.arange(count) + 0.5) / count
    mesh = np.array(np.meshgrid(fractions, fractions, fractions))
    return lattice_frequencies(mesh.reshape(3, -1).T @ reciprocal)


cosines, gauss = np.polynomial.legendre.leggauss(40)
angles = 2 * np.pi * (np.arange(80) + 0.5) / 80
cc, aa = np.meshgrid(cosines, angles, indexing="ij")
ss = np.sqrt(1 - cc**2)
directions = np.stack([ss * np.cos(aa), ss * np.sin(aa), cc], axis=-1)
small = 0.01
speeds = lattice_frequencies(small * directions.reshape(-1, 3)) / small
direction_weights = np.repeat(gauss / (2 * 80), 80)
inverse_cube = np.sum(direction_weights * np.mean(speeds**-3, axis=1))
cutoff = (6 * np.pi**2 * np.sqrt(2) / inverse_cube) ** (1 / 3)
spectrum = zone_frequencies(40)
spectral_ratio = np.mean(spectrum) / (0.75 * cutoff)
assert abs(np.mean(zone_frequencies(20)) / np.mean(spectrum) - 1) < 1e-3
# Low-frequency modes counted directly must follow the Debye cube law;
# few modes and slight bending of the branches allow 12 per cent
counted = np.mean(spectrum < 0.4)
assert abs(counted / (0.4 / cutoff) ** 3 - 1) < 0.12
assert spectral_ratio < 1

acoustic_theta = theta_mgo / 2 ** (1 / 3)
acoustic_zp = spectral_ratio * debye_zero_point(acoustic_theta, 1)
optical_zp = 0.5 * (2 * optical_transverse + optical_longitudinal)
split_mgo = acoustic_zp + optical_zp
split_mg = spectral_ratio * zp_mg
split_correction = split_mgo - split_mg - zp_half_o2
assert 50 < split_correction < 150


# Thermal parts, with zero-point energy excluded
def solid_energy(theta, temperature):
    top = theta / temperature
    integral = quad(lambda t: t**3 / np.expm1(t), 0, top)[0]
    return 9 * K_B * temperature / top**3 * integral


def solid_free_energy(theta, temperature):
    top = theta / temperature
    integral = quad(lambda t: t**2 * np.log(-np.expm1(-t)), 0, top)[0]
    return 9 * K_B * temperature / top**3 * integral


inertia = oxygen_mass / 2 * (bond * 1e-10) ** 2
rotation_theta = const.hbar**2 / (2 * inertia * const.k)


def gas_potential(temperature):
    thermal = const.k * temperature
    translation = ((2 * np.pi * 2 * oxygen_mass * thermal / const.h**2)
                   ** 1.5 * thermal / (pressure_torr * const.torr))
    rotation = temperature / (2 * rotation_theta)
    vibration = -1 / np.expm1(-quantum / (K_B * temperature))
    return -K_B * temperature * np.log(3 * translation * rotation * vibration)


def gas_enthalpy(temperature):
    return (3.5 * K_B * temperature
            + quantum / np.expm1(quantum / (K_B * temperature)))


levels = np.arange(1, 200, 2)
thermal_rows = []
for temperature in (298.15, 700.0):
    rotation_sum = np.sum((2 * levels + 1) * np.exp(
        -levels * (levels + 1) * rotation_theta / temperature))
    assert abs(rotation_sum * 2 * rotation_theta / temperature - 1) < 0.01
    delta = 0.5
    for theta in (theta_mg, theta_mgo):
        slope = (solid_free_energy(theta, temperature + delta)
                 - solid_free_energy(theta, temperature - delta)) / (2 * delta)
        derived = solid_free_energy(theta, temperature) - temperature * slope
        assert abs(derived - solid_energy(theta, temperature)) < 0.01
    slope = (gas_potential(temperature + delta)
             - gas_potential(temperature - delta)) / (2 * delta)
    derived = gas_potential(temperature) - temperature * slope
    assert abs(derived - gas_enthalpy(temperature)) < 0.01
    heat = (2 * solid_energy(theta_mgo, temperature)
            - solid_energy(theta_mg, temperature)
            - gas_enthalpy(temperature) / 2)
    free = (2 * solid_free_energy(theta_mgo, temperature)
            - solid_free_energy(theta_mg, temperature)
            - gas_potential(temperature) / 2)
    assert heat < 0 and free > correction
    thermal_rows.append((temperature, heat, free))

# Total vibrational energy approaches the classical value when hot
hot = 5 * theta_mgo
hot_ratio = ((solid_energy(theta_mgo, hot) + debye_zero_point(theta_mgo, 1))
             / (3 * K_B * hot))
assert abs(hot_ratio - (1 + (theta_mgo / hot) ** 2 / 20)) < 1e-5

print(f"Debye temperature Mg (rough input): {theta_mg:.0f} K")
print(f"Debye temperature MgO (rough input): {theta_mgo:.0f} K")
print(f"O2 stretch (rough input): {stretch:.0f} cm^-1")
print(f"Boltzmann constant: {K_B:.6f} meV/K")
print(f"k Theta Mg: {K_B * theta_mg:.2f} meV")
print(f"k Theta MgO: {K_B * theta_mgo:.2f} meV")
print(f"O2 vibrational quantum: {quantum:.1f} meV")
print(f"Zero-point energy MgO: {zp_mgo:.1f} meV per formula")
print(f"Zero-point energy Mg: {zp_mg:.1f} meV per atom")
print(f"Zero-point energy half O2: {zp_half_o2:.1f} meV")
print(f"Correction dZ: {correction:.1f} meV per formula")
print(f"Correction dZ: {correction / 1000:.3f} eV per formula")
print(f"dZ from explicit wave sum: {summed:.1f} meV")
print(f"Formation energy size (rough input): {formation_size / 1000:.0f} eV")
print(f"dZ / formation size: {100 * correction / formation_size:.1f} percent")
print(f"dZ with optical modes wrongly lost: {wrong_correction:.1f} meV")
print(f"Change for 5 percent in Theta MgO: {0.05 * zp_mgo:.1f} meV")
print(f"Change for 5 percent in Theta Mg: {0.05 * zp_mg:.1f} meV")
print(f"PBE/def2-SVP O2 bond length: {bond:.3f} angstrom")
print(f"PBE/def2-SVP O2 stretch: {pbe_stretch:.0f} cm^-1")
print(f"O2 well depth (rough input): {well_depth / 1000:.1f} eV")
print(f"Anharmonic O2 change in dZ (Morse model): {anharmonic_change:+.2f} meV")
print(f"fcc spring model, Debye cutoff: {cutoff:.3f} sqrt(spring/mass)")
print(f"fcc mean frequency: {np.mean(spectrum):.3f} sqrt(spring/mass)")
print(f"fcc true/Debye mean frequency: {spectral_ratio:.3f}")
print(f"MgO transverse optical (rough input): {optical_transverse:.0f} meV")
print(f"MgO longitudinal optical (rough input): {optical_longitudinal:.0f} meV")
print(f"MgO acoustic Debye temperature: {acoustic_theta:.0f} K")
print(f"MgO acoustic zero-point, split model: {acoustic_zp:.1f} meV")
print(f"MgO optical zero-point, split model: {optical_zp:.1f} meV")
print(f"MgO zero-point, split model: {split_mgo:.1f} meV")
print(f"Mg zero-point, scaled: {split_mg:.1f} meV")
print(f"dZ, split model: {split_correction:.1f} meV")
print(f"Spectral change in dZ: {split_correction - correction:+.1f} meV")
print(f"O2 pressure: {pressure_torr:.0f} Torr")
for temperature, heat, free in thermal_rows:
    print(f"At {temperature:.2f} K, thermal enthalpy part: {heat:+.1f} meV")
    print(f"  dZ plus thermal enthalpy: {correction + heat:+.1f} meV")
    print(f"  thermal free-energy part: {free:+.1f} meV")
    print(f"  dZ plus thermal free energy: {correction + free:+.1f} meV")
print(f"Total/classical energy at T = 5 Theta: {hot_ratio:.4f}")
print("PASS")
```

Output:

```
Debye temperature Mg (rough input): 400 K
Debye temperature MgO (rough input): 940 K
O2 stretch (rough input): 1580 cm^-1
Boltzmann constant: 0.086173 meV/K
k Theta Mg: 34.47 meV
k Theta MgO: 81.00 meV
O2 vibrational quantum: 195.9 meV
Zero-point energy MgO: 182.3 meV per formula
Zero-point energy Mg: 38.8 meV per atom
Zero-point energy half O2: 49.0 meV
Correction dZ: 94.5 meV per formula
Correction dZ: 0.095 eV per formula
dZ from explicit wave sum: 94.5 meV
Formation energy size (rough input): 6 eV
dZ / formation size: 1.6 percent
dZ with optical modes wrongly lost: 3.4 meV
Change for 5 percent in Theta MgO: 9.1 meV
Change for 5 percent in Theta Mg: 1.9 meV
PBE/def2-SVP O2 bond length: 1.214 angstrom
PBE/def2-SVP O2 stretch: 1611 cm^-1
O2 well depth (rough input): 5.2 eV
Anharmonic O2 change in dZ (Morse model): +0.23 meV
fcc spring model, Debye cutoff: 2.965 sqrt(spring/mass)
fcc mean frequency: 1.928 sqrt(spring/mass)
fcc true/Debye mean frequency: 0.867
MgO transverse optical (rough input): 50 meV
MgO longitudinal optical (rough input): 90 meV
MgO acoustic Debye temperature: 746 K
MgO acoustic zero-point, split model: 62.7 meV
MgO optical zero-point, split model: 95.0 meV
MgO zero-point, split model: 157.7 meV
Mg zero-point, scaled: 33.6 meV
dZ, split model: 75.1 meV
Spectral change in dZ: -19.4 meV
O2 pressure: 760 Torr
At 298.15 K, thermal enthalpy part: -49.3 meV
  dZ plus thermal enthalpy: +45.2 meV
  thermal free-energy part: +289.9 meV
  dZ plus thermal free energy: +384.4 meV
At 700.00 K, thermal enthalpy part: -43.0 meV
  dZ plus thermal enthalpy: +51.5 meV
  thermal free-energy part: +748.3 meV
  dZ plus thermal free energy: +842.8 meV
Total/classical energy at T = 5 Theta: 1.0020
PASS
```
